# Recollision energy and highest terahertz sideband order in GaAs wells: a numerical check

```python
"""
Result under test: an electron-hole pair created at relative rest at the band gap
and driven by a field F cos(omega t) in parabolic bands meets again with at most
    K_max = 4 U_p sin(x)^2 = 3.17 U_p,   cot(x) = 1/x - 1,  0 < x < pi,
    U_p = e^2 F^2 / (4 mu omega^2),      mu = reduced mass.
The highest sideband order is the largest even integer <= K_max/(hbar omega).
Symbols: theta = omega t; tau = omega * travel time = 2x at the cutoff;
u = U_p/(hbar omega); gamma = 1/(omega T2), T2 = amplitude decay time;
alpha = nonparabolicity in E(1 + alpha E) = hbar^2 k^2/(2 mu) for the pair.
Coulomb attraction after creation is neglected.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import jv

pi = np.pi


def gain_factor(tau):
    """C(tau): largest energy gain of a closed path is 2 U_p |C|."""
    return np.sin(tau) - 4 * np.sin(tau / 2)**2 / tau


def simulated_returns(alpha_up):
    """Best energies (in U_p) of returns 1, 2, 3 and best first start phase.

    The separation is integrated in time; alpha_up = alpha * U_p.
    """
    taus = np.linspace(0, 4 * pi, 4001)
    starts = np.linspace(0.001, pi - 0.001, 1001)
    momentum = np.sin(starts[:, None] + taus) - np.sin(starts)[:, None]
    root = np.sqrt(1 + 8 * alpha_up * momentum**2)
    energy = 4 * momentum**2 / (1 + root)
    separation = cumulative_trapezoid(momentum / root, taus, axis=1, initial=0)
    best = np.zeros(3)
    best_start = 0.0
    for row, start in enumerate(starts):
        s = separation[row]
        crossings = np.nonzero(s[1:-1] * s[2:] < 0)[0] + 1
        for number, i in enumerate(crossings[:3]):
            fraction = s[i] / (s[i] - s[i + 1])
            e_return = energy[row, i] + fraction * (energy[row, i + 1] - energy[row, i])
            if e_return > best[number]:
                best[number] = e_return
                if number == 0:
                    best_start = start
    return best, best_start


def sideband_amplitude(order, u, gamma):
    """Amplitude of an even sideband from the travel-time integral."""
    n = order // 2
    tau = np.linspace(1e-3, 60.0, 60000)
    phase = n * tau - u * (tau - 4 * np.sin(tau / 2)**2 / tau)
    integrand = np.exp(1j * phase - gamma * tau) * jv(n, u * gain_factor(tau)) / tau
    return pi / (2 * u) * 1j**n * trapezoid(integrand, tau)


def floquet_sidebands(u, gamma):
    """Sidebands from the driven polarization of every in-plane momentum.

    No travel-time integral is used. The momentum across the field is
    integrated analytically, the momentum along the field on a grid.
    """
    size = 512
    theta = 2 * pi * np.arange(size) / size
    harmonics = np.fft.fftfreq(size, 1 / size)
    step = 5e-4
    momenta = step * np.arange(-5000, 5001)
    total = np.zeros(size, dtype=complex)
    for block in np.array_split(momenta, 12):
        k = block[:, None]
        g = -u * np.sin(2 * theta) / 2 - 4 * u * k * np.cos(theta)
        source = np.fft.ifft(np.exp(1j * g), axis=1)
        denominator = u + 2 * u * k**2 - harmonics - 1j * gamma
        response = source * pi / np.sqrt(2 * u * denominator)
        total += np.sum(np.exp(-1j * g) * np.fft.fft(response, axis=1), axis=0) * step
    return np.fft.ifft(total)


def highest_even(value):
    return 2 * int(np.floor(value / 2))


# --- closed formula for the best returns, against simulated trajectories ---
x_cut = brentq(lambda x: 1 / np.tan(x) - 1 / x + 1, 0.5, 3.1)
x_second = brentq(lambda x: 1 / np.tan(x) - 1 / x - 1, pi + 0.01, 2 * pi - 0.01)
x_third = brentq(lambda x: 1 / np.tan(x) - 1 / x + 1, pi + 0.01, 2 * pi - 0.01)
formula = 4 * np.sin(np.array([x_cut, x_second, x_third]))**2
factor = formula[0]
tau_cut = 2 * x_cut
start_phase = 3 * pi / 4 - x_cut
end_phase = start_phase + tau_cut
simulated, simulated_start = simulated_returns(0.0)
assert np.allclose(simulated, formula, atol=2e-3)
assert abs(simulated_start - start_phase) < 0.01   # flat maximum on a phase grid
assert abs(factor - 3.17) < 0.005

# --- energy gain of general closed paths, and its global maximum ---
for theta_end, tau in [(4.4, 4.1), (2.0, 1.3), (7.7, 9.2)]:
    mean = quad(np.sin, theta_end - tau, theta_end)[0] / tau
    gain = 2 * (np.sin(theta_end) - mean)**2 - 2 * (np.sin(theta_end - tau) - mean)**2
    assert abs(gain - 2 * gain_factor(tau) * np.sin(2 * theta_end - tau)) < 1e-10
tau_scan = np.linspace(0.01, 300, 300000)
assert abs(np.max(2 * np.abs(gain_factor(tau_scan))) - factor) < 1e-5

# --- worked example: rough GaAs-well masses, chosen field and frequency ---
mass_e, mass_h = 0.07, 0.10
field = 1.0e6
frequency = 0.6e12
t2 = 1.0e-12
alpha = 1.0
e, hbar, m0 = const.e, const.hbar, const.m_e
omega = 2 * pi * frequency
mu_ratio = mass_e * mass_h / (mass_e + mass_h)
mu = mu_ratio * m0
photon_mev = hbar * omega / e * 1e3
up_mev = e * field**2 / (4 * mu * omega**2) * 1e3
u_example = up_mev / photon_mev
k_max_mev = factor * up_mev
order_real = k_max_mev / photon_mev
order_max = highest_even(order_real)
travel_ps = tau_cut / omega * 1e12
gamma_example = 1 / (omega * t2)

# --- electron and hole moved separately in SI units ---


def two_particles(t, y):
    force = e * field * np.cos(omega * t)
    return [y[1], -force / (mass_e * m0), y[3], force / (mass_h * m0)]


path = solve_ivp(two_particles, (start_phase / omega, end_phase / omega), [0, 0, 0, 0],
                 method="DOP853", rtol=1e-10, atol=[1e-17, 1e-4, 1e-17, 1e-4],
                 max_step=0.01 / omega)
separation_nm = (path.y[2] - path.y[0]) * 1e9
largest_nm = np.max(np.abs(separation_nm))
electron_mev = 0.5 * mass_e * m0 * path.y[1, -1]**2 / e * 1e3
hole_mev = 0.5 * mass_h * m0 * path.y[3, -1]**2 / e * 1e3
assert abs(separation_nm[-1]) < 1e-5 * largest_nm
assert abs(electron_mev + hole_mev - k_max_mev) < 1e-5 * k_max_mev

# --- quantum amplitude: time integral against momentum-resolved Floquet sum ---
u_test, gamma_test = 10.0, 0.2
floquet = floquet_sidebands(u_test, gamma_test)
worst = 0.0
for order in (10, 20, 30, 36):
    direct = sideband_amplitude(order, u_test, gamma_test)
    worst = max(worst, abs(direct - floquet[order]) / abs(floquet[order]))
assert worst < 1e-3
odd_ratio = max(abs(floquet[19]), abs(floquet[21])) / abs(floquet[20])
assert odd_ratio < 1e-8

# --- quantum spectrum of the example: soft edge at the classical cutoff ---


def intensity(order, gamma):
    return abs(sideband_amplitude(order, u_example, gamma))**2


band_low, band_high = highest_even(0.82 * order_real), highest_even(0.98 * order_real)
plateau = np.mean([intensity(n, gamma_example) for n in range(band_low, band_high + 1, 2)])
order_beyond = highest_even(1.25 * order_real)
edge_ratio = intensity(order_max, gamma_example) / plateau
beyond_ratio = intensity(order_beyond, gamma_example) / plateau
assert edge_ratio > 0.05
assert beyond_ratio < 1e-3

# --- dephasing at the cutoff: damping over the classical travel time ---
survival = np.exp(-2 * gamma_example * tau_cut)
quantum_survival = intensity(order_max, gamma_example) / intensity(order_max, 0.0)
assert abs(np.log(quantum_survival) / np.log(survival) - 1) < 0.10   # leading order in 1/u

# --- nonparabolic bands, at the example field and at half that field ---
table = []
for scale in (0.5, 1.0):
    up_here = up_mev * scale**2
    bent = simulated_returns(alpha * up_here * 1e-3)[0][0]
    assert bent < factor
    table.append((field * scale / 1e5, up_here, factor * up_here / photon_mev,
                  bent, bent * up_here, bent * up_here / photon_mev))

print("CUTOFF OF THE RETURN ENERGY")
print(f"root x of cot x = 1/x - 1: {x_cut:.5f} rad")
print(f"travel phase tau = 2x: {tau_cut:.4f} rad = {tau_cut / (2 * pi):.4f} cycle")
print(f"creation phase: {np.degrees(start_phase):.2f} deg")
print(f"return phase: {np.degrees(end_phase):.2f} deg")
print(f"K_max/U_p, formula: {factor:.5f}")
print(f"K_max/U_p, simulated trajectories: {simulated[0]:.4f}")
print(f"roots x for returns 2 and 3: {x_second:.4f}, {x_third:.4f} rad")
print(f"best K/U_p, returns 2 and 3, formula: {formula[1]:.4f}, {formula[2]:.4f}")
print(f"best K/U_p, returns 2 and 3, simulated: {simulated[1]:.4f}, {simulated[2]:.4f}")
print("EXAMPLE INPUTS")
print(f"electron mass (rough): {mass_e:.2f} m0")
print(f"in-plane hole mass (rough): {mass_h:.2f} m0")
print(f"peak field in the well: {field / 1e5:.1f} kV/cm")
print(f"frequency: {frequency / 1e12:.2f} THz")
print(f"amplitude decay time T2 (chosen): {t2 * 1e12:.1f} ps")
print(f"nonparabolicity alpha (chosen): {alpha:.1f} 1/eV")
print("EXAMPLE RESULTS, PARABOLIC BANDS")
print(f"reduced mass: {mu_ratio:.5f} m0")
print(f"photon energy of the driving field: {photon_mev:.4f} meV")
print(f"ponderomotive energy U_p: {up_mev:.2f} meV")
print(f"U_p/(hbar omega): {u_example:.3f}")
print(f"largest return energy: {k_max_mev:.1f} meV")
print(f"K_max/(hbar omega): {order_real:.2f}")
print(f"highest even sideband order: {order_max}")
print(f"travel time at cutoff: {travel_ps:.3f} ps")
print(f"largest separation on the way: {largest_nm:.0f} nm")
print(f"electron share of return energy: {electron_mev:.1f} meV")
print(f"hole share of return energy: {hole_mev:.1f} meV")
print("QUANTUM CHECK")
print(f"time integral vs Floquet sum, worst relative difference: {worst:.1e}")
print(f"odd/even amplitude ratio near order 20: {odd_ratio:.1e}")
print(f"plateau average taken over even orders {band_low} to {band_high}")
print(f"intensity at order {order_max} / plateau average: {edge_ratio:.3f}")
print(f"intensity at order {order_beyond} / plateau average: {beyond_ratio:.2e}")
print(f"intensity left after dephasing, exp(-2t/T2): {survival:.4f}")
print(f"same at order {order_max}, quantum integral: {quantum_survival:.4f}")
print("PARABOLIC AND NONPARABOLIC ESTIMATES")
for f_kv, up_here, n_par, bent, k_bent, n_bent in table:
    print(f"field {f_kv:.1f} kV/cm: U_p = {up_here:.2f} meV")
    print(f"  parabolic: K_max/(hbar omega) = {n_par:.2f}, order {highest_even(n_par)}")
    print(f"  nonparabolic: K_max/U_p = {bent:.3f}, K_max = {k_bent:.1f} meV")
    print(f"  nonparabolic: K_max/(hbar omega) = {n_bent:.2f}, order {highest_even(n_bent)}")
print("finished without a failed check")
```

It prints:

```
CUTOFF OF THE RETURN ENERGY
root x of cot x = 1/x - 1: 2.04279 rad
travel phase tau = 2x: 4.0856 rad = 0.6502 cycle
creation phase: 17.96 deg
return phase: 252.04 deg
K_max/U_p, formula: 3.17314
K_max/U_p, simulated trajectories: 3.1731
roots x for returns 2 and 3: 3.8115, 5.3960 rad
best K/U_p, returns 2 and 3, formula: 1.5423, 2.4043
best K/U_p, returns 2 and 3, simulated: 1.5420, 2.4043
EXAMPLE INPUTS
electron mass (rough): 0.07 m0
in-plane hole mass (rough): 0.10 m0
peak field in the well: 10.0 kV/cm
frequency: 0.60 THz
amplitude decay time T2 (chosen): 1.0 ps
nonparabolicity alpha (chosen): 1.0 1/eV
EXAMPLE RESULTS, PARABOLIC BANDS
reduced mass: 0.04118 m0
photon energy of the driving field: 2.4814 meV
ponderomotive energy U_p: 75.14 meV
U_p/(hbar omega): 30.280
largest return energy: 238.4 meV
K_max/(hbar omega): 96.08
highest even sideband order: 96
travel time at cutoff: 1.084 ps
largest separation on the way: 339 nm
electron share of return energy: 140.2 meV
hole share of return energy: 98.2 meV
QUANTUM CHECK
time integral vs Floquet sum, worst relative difference: 1.5e-06
odd/even amplitude ratio near order 20: 6.7e-15
plateau average taken over even orders 78 to 94
intensity at order 96 / plateau average: 0.806
intensity at order 120 / plateau average: 1.06e-09
intensity left after dephasing, exp(-2t/T2): 0.1145
same at order 96, quantum integral: 0.1173
PARABOLIC AND NONPARABOLIC ESTIMATES
field 5.0 kV/cm: U_p = 18.78 meV
  parabolic: K_max/(hbar omega) = 24.02, order 24
  nonparabolic: K_max/U_p = 3.057, K_max = 57.4 meV
  nonparabolic: K_max/(hbar omega) = 23.14, order 22
field 10.0 kV/cm: U_p = 75.14 meV
  parabolic: K_max/(hbar omega) = 96.08, order 96
  nonparabolic: K_max/U_p = 2.786, K_max = 209.3 meV
  nonparabolic: K_max/(hbar omega) = 84.37, order 84
finished without a failed check
```
